# Spin-dependent gaps from valley circular dichroism

## Problem

A valley-resolved calculation for a WSe₂ monolayer treats valley $\tau=+1$ without electron–hole interaction and with spin conserved. At distance $k=$ 0.2 Å⁻¹ from the valley centre it yields the transition energy $E=\hbar\omega$ and the circular polarisation $\eta$ of the absorption in each spin channel. The values are made for this exercise and rounded as data are.

| Channel | $E$ (eV) | $\eta$ |
|---|---|---|
| A | 2.23 | 0.947 |
| B | 2.54 | 0.972 |

Standard errors are $\delta E=$ 0.01 eV and $\delta\eta=$ 0.005, all independent; $k$ has no error. Infer the gaps $\Delta_A,\Delta_B$ and the common $\hbar v$.

## Model

For spin channel $s=A,B$,
$$H_s=\hbar v(\tau k_x\sigma_x+k_y\sigma_y)+\tfrac{\Delta_s}{2}\sigma_z+\varepsilon_s ,\qquad \Delta_s>0,$$
with $\varepsilon_s$ independent of $\mathbf k$. The shift $\varepsilon_s$ drops out of vertical transitions, so
$$E_s=\sqrt{\Delta_s^2+(2\hbar vk)^2},\qquad x_s\equiv\cos\theta_s=\Delta_s/E_s .$$

Convention: light with field $\propto(\hat x\pm i\hat y)e^{-i\omega t}$ couples through
$$P_\pm=\frac{m_e}{\hbar}\langle c|\partial_{k_x}H\pm i\,\partial_{k_y}H|v\rangle=m_ev\,\langle c|\tau\sigma_x\pm i\sigma_y|v\rangle .$$

Let $\varphi$ be the polar angle of $\mathbf k$, and set $\chi=\varphi$ for $\tau=1$, $\chi=\pi-\varphi$ for $\tau=-1$. The eigenvectors are
$$|c\rangle=\begin{pmatrix}\cos\frac\theta2\\ e^{i\chi}\sin\frac\theta2\end{pmatrix},\quad |v\rangle=\begin{pmatrix}-e^{-i\chi}\sin\frac\theta2\\ \cos\frac\theta2\end{pmatrix}.$$

For $\tau=1$ the matrix elements of $\sigma_x\pm i\sigma_y$ have moduli $2\cos^2\frac\theta2$ and $2\sin^2\frac\theta2$. For $\tau=-1$ they swap. Hence
$$|P_\pm|^2=m_e^2v^2(1\pm\tau\cos\theta)^2,$$
$$\eta=\frac{|P_+|^2-|P_-|^2}{|P_+|^2+|P_-|^2}=\frac{2\tau x}{1+x^2}.$$
At the band edge $x=1$ and $\eta=\tau$.

## Inversion

For $\tau=1$, the root with $0<x\le1$ is
$$x=\frac{\eta}{1+\sqrt{1-\eta^2}},\qquad \Delta=xE,\qquad \hbar v=\frac{E\sqrt{1-x^2}}{2k}.$$

## Errors

Differentiating $\eta(x)$ gives
$$\delta x=f\,\delta\eta,\qquad f=\frac{(1+x^2)^2}{2(1-x^2)} .$$
To first order, with independent errors,
$$(\delta\Delta)^2=(x\,\delta E)^2+(Ef\,\delta\eta)^2,$$
$$\left(\frac{\delta(\hbar v)}{\hbar v}\right)^2=\left(\frac{\delta E}{E}\right)^2+\left(\frac{xf\,\delta\eta}{1-x^2}\right)^2 .$$

The factor $f$ diverges at the band edge, because $1-\eta=(1-x)^2/(1+x^2)$ is quadratic in $1-x$. Here $f_A=$ 2.36 and $f_B=$ 3.45. Half the change of $x$ between $\eta-\delta\eta$ and $\eta+\delta\eta$ agrees with $f\,\delta\eta$ within one percent in both channels.

## Results

| Channel | $x$ | $\Delta$ (eV) | $\hbar v$ (eV Å) |
|---|---|---|---|
| A | 0.717 | 1.60 ± 0.03 | 3.89 ± 0.07 |
| B | 0.787 | 2.00 ± 0.04 | 3.92 ± 0.14 |

The two values of $\hbar v$ differ by less than the standard error of their difference, so the data are consistent with a common velocity. Weighting by inverse variance gives
$$\hbar v=(3.89\pm 0.06)\ \text{eV Å}.$$

The gaps, inferred channel by channel, differ by
$$\Delta_B-\Delta_A=(0.40\pm 0.05)\ \text{eV},$$
where the two independent gap errors add in quadrature.